# Why two XPS measures of F/C differ in fluorocarbon films: a program that tests the result

```python
"""
Result under test: a fluorocarbon film with uniform carbon density and a
fluorine/carbon ratio r(z) that falls with depth z shows a higher apparent F/C
from F 1s / C 1s intensities (R_FC) than from C 1s components (R_C), since the
attenuation length L_F of F 1s electrons is shorter than L_C of C 1s electrons:
    R_C = A(L_C),   R_FC = A(L_F) * G,
    A(L) = mean of r over the film with weight exp(-z/L),
    G = (1 - exp(-d/L_F)) / (1 - exp(-d/L_C)),   d = film thickness.
Sensitivity factors are taken from a thick uniform standard.
Profile of the example: r = r_bulk + (r_surf - r_bulk) exp(-z/w).
Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

K = np.arange(4)                       # fluorine atoms on a CF_k carbon
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)

# rough, round parameters of the example
photon = 1487.0                        # Al K-alpha
bind_F, bind_C = 688.0, 290.0
bind_lines = np.array([286.0, 289.0, 291.5, 293.5])
gap = 5.0
carbon_mol = 0.05                      # mol of carbon per cm3
r_ref = 1.2                            # composition used for mean free paths
d, w = 5.0, 1.5
surf = np.array([0.10, 0.20, 0.45, 0.25])
bulk = np.array([0.45, 0.30, 0.20, 0.05])
r_surf, r_bulk = K @ surf, K @ bulk
step = r_surf - r_bulk


def mean_free_path(energy, r):
    """TPP-2M inelastic mean free path (nm) for CF_r at fixed carbon density."""
    density = carbon_mol * (12.011 + 18.998 * r)
    valence = carbon_mol * (4 + 7 * r)
    n_el = valence * sc.N_A * 1e6
    plasmon = sc.hbar * np.sqrt(n_el * sc.e**2 / (sc.epsilon_0 * sc.m_e)) / sc.e
    beta = -0.10 + 0.944 / np.sqrt(plasmon**2 + gap**2) + 0.069 * density**0.1
    gamma = 0.191 / np.sqrt(density)
    c_par, d_par = 1.97 - 0.91 * valence, 53.4 - 20.8 * valence
    bracket = beta * np.log(gamma * energy) - c_par / energy + d_par / energy**2
    return 0.1 * energy / (plasmon**2 * bracket)


def integrate(func, low, high, panels=60):
    """Composite Gauss-Legendre quadrature."""
    edges = np.linspace(low, high, panels + 1)
    half = 0.5 * (edges[1] - edges[0])
    x = (edges[:-1, None] + half * (1 + NODES)).ravel()
    return np.sum(func(x) * np.tile(WEIGHTS, panels) * half, axis=-1)


def profile(top, deep, width):
    return lambda z: deep[:, None] + (top - deep)[:, None] * np.exp(-z / width)


def signals(len_F, len_C, thick, fractions, cap=0.0):
    """Raw line intensities; arbitrary detector responses 4.3 (F) and 1.7 (C)."""
    lines = 1.7 * integrate(
        lambda z: fractions(z - cap) * np.exp(-z / len_C), cap, cap + thick)
    fluor = 4.3 * integrate(
        lambda z: (K @ fractions(z - cap)) * np.exp(-z / len_F), cap, cap + thick)
    if cap > 0:                        # hydrocarbon overlayer
        lines[0] += 1.7 * integrate(lambda z: np.exp(-z / len_C), 0.0, cap)
    return fluor, lines


def ratios(len_F, len_C, thick, fractions, cap=0.0):
    """Apparent F/C by both methods, calibrated on a thick CF2 standard."""
    cf2 = np.array([0.0, 0.0, 1.0, 0.0])
    std_F, std_C = signals(len_F, len_C, 40 * len_C, profile(cf2, cf2, 1.0))
    sensitivity = std_F / std_C.sum() / 2.0
    fluor, lines = signals(len_F, len_C, thick, fractions, cap)
    return fluor / lines.sum() / sensitivity, K @ lines / lines.sum()


def mean_closed(length, thick):
    """Closed form of A(L) for the exponential profile."""
    part = w / (w + length) * (1 - np.exp(-thick / length - thick / w))
    return r_bulk + step * part / (1 - np.exp(-thick / length))


def fill(len_F, len_C, thick):
    return (1 - np.exp(-thick / len_F)) / (1 - np.exp(-thick / len_C))


E_F, E_C = photon - bind_F, photon - bind_C
LF, LC = mean_free_path(E_F, r_ref), mean_free_path(E_C, r_ref)
assert LF < LC
THICK = 40 * LC
film = profile(surf, bulk, w)

# closed forms against line-by-line quadrature with a simulated standard
for thick in (1.0, d, 20.0, THICK):
    got = ratios(LF, LC, thick, film)
    want = (mean_closed(LF, thick) * fill(LF, LC, thick), mean_closed(LC, thick))
    assert np.allclose(got, want, rtol=1e-8)
    assert got[0] > got[1]

# roles of gradient, unequal lengths and thickness
R_thin, R_thick = ratios(LF, LC, d, film), ratios(LF, LC, THICK, film)
same = ratios(LC, LC, d, film)
assert abs(same[0] - same[1]) < 1e-9
flat = profile(bulk, bulk, w)
flat_thick, flat_thin = ratios(LF, LC, THICK, flat), ratios(LF, LC, d, flat)
assert abs(flat_thick[0] - flat_thick[1]) < 1e-8
assert flat_thin[0] > flat_thin[1]
rising = profile(bulk, surf, w)
rise_thick, rise_thin = ratios(LF, LC, THICK, rising), ratios(LF, LC, d, rising)
assert rise_thick[0] < rise_thick[1]
assert rise_thin[0] > rise_thin[1]


# derivative of the weighted mean with respect to 1/L equals -Cov(r, z)
def average(func, s):
    top = integrate(lambda z: func(z) * np.exp(-s * z), 0.0, d)
    return top / integrate(lambda z: np.exp(-s * z), 0.0, d)


def r_of(z):
    return K @ film(z)


s0, ds = 1 / LC, 1e-4
slope = (average(r_of, s0 + ds) - average(r_of, s0 - ds)) / (2 * ds)
cov = (average(lambda z: z * r_of(z), s0)
       - average(r_of, s0) * average(lambda z: z, s0))
assert cov < 0 and abs(slope + cov) < 1e-6

# bound for any falling profile in a thick film: search over the position of a single step
dz = 0.005
zg = np.arange(0.5 * dz, 120.0, dz)
wF, wC = np.exp(-zg / LF) * dz / LF, np.exp(-zg / LC) * dz / LC
q = LF / LC
bound = (1 - q) * q**(q / (1 - q))
t_best = np.log(LC / LF) / (1 / LF - 1 / LC)
gain = np.cumsum(wF - wC)
assert abs(gain.max() - bound) < 1e-5
assert abs(zg[gain.argmax()] - t_best) < 2 * dz

# random falling profiles: bound in thick films, inequality in finite films
rng = np.random.default_rng(4)
largest = 0.0
for trial in range(200):
    count = rng.integers(1, 7)
    places = rng.exponential(3.0, count) + 0.05
    parts = rng.dirichlet(np.ones(count))
    shape = sum(p * (zg < t) for p, t in zip(parts, places))
    r_rand = r_bulk + step * shape
    diff = r_rand @ wF - r_rand @ wC
    assert 0 < diff < step * bound + 1e-5
    largest = max(largest, diff / (step * bound))
    inside = zg < rng.uniform(0.5, 15.0)
    by_F = (r_rand * inside) @ wF / (inside @ wC)
    by_C = (r_rand * inside) @ wC / (inside @ wC)
    assert by_F > by_C

# width of the exponential profile that gives the greatest difference


def minus_gap(width):
    a, b = ratios(LF, LC, THICK, profile(surf, bulk, width))
    return b - a


found = minimize_scalar(minus_gap, bounds=(0.5, 12.0), method="bounded",
                        options={"xatol": 1e-6})
w_best = np.sqrt(LF * LC)
gap_best = step * (np.sqrt(LC) - np.sqrt(LF)) / (np.sqrt(LC) + np.sqrt(LF))
assert abs(found.x - w_best) < 1e-2 and abs(-found.fun - gap_best) < 1e-7

# hydrocarbon overlayer that cancels the excess


def cancel(pair):
    return np.log(pair[0] / pair[1]) / (1 / LF - 1 / LC)


for thick, pair in ((d, R_thin), (THICK, R_thick)):
    def excess(h, thick=thick):
        a, b = ratios(LF, LC, thick, film, h)
        return a - b
    root = brentq(excess, 1e-6, 10.0)
    assert abs(root - cancel(pair)) < 1e-6
R_cap = ratios(LF, LC, d, film, 0.3)

# emission at 60 degrees from the normal
cos60 = np.cos(np.pi / 3)
R_tilt = ratios(LF * cos60, LC * cos60, d, film)
grad_tilt = mean_closed(LF * cos60, d) / mean_closed(LC * cos60, d)
fill_tilt = fill(LF * cos60, LC * cos60, d)
assert abs(R_tilt[0] / R_tilt[1] - grad_tilt * fill_tilt) < 1e-8


# elastic scattering: Born transport cross-section of a screened atom
def transport(Z, energy):
    """Closed form in squared bohr, potential -Z exp(-mu r)/r."""
    k2 = 2 * energy / hartree
    a = 4 * k2 / (Z**(1 / 3) / 0.885)**2
    return 2 * np.pi * Z**2 / k2**2 * (np.log(1 + a) - a / (1 + a))


hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
k2_C, mu2_F = 2 * E_C / hartree, (9**(1 / 3) / 0.885)**2
direct = quad(lambda th: 2 * np.pi * np.sin(th) * (1 - np.cos(th)) * 4 * 81
              / (2 * k2_C * (1 - np.cos(th)) + mu2_F)**2, 0, np.pi)[0]
assert abs(direct / transport(9, E_C) - 1) < 1e-7
n_C = carbon_mol * sc.N_A * 1e-21      # carbon atoms per nm3


def transport_length(energy):
    sigma = transport(6, energy) + r_ref * transport(9, energy)
    return 1 / (n_C * sigma * bohr**2)


tr_F, tr_C = transport_length(E_F), transport_length(E_C)
LF_el, LC_el = 1 / (1 / LF + 1 / tr_F), 1 / (1 / LC + 1 / tr_C)
R_el = ratios(LF_el, LC_el, d, film)


# midpoint grid: either TPP-2M paths that follow r(z) at fixed gap and carbon
# density, or a depth-dependent carbon density with the paths held fixed
def grid_ratios(points, thick, vary_path=False, deficit=0.0):
    h = thick / points
    z = (np.arange(points) + 0.5) * h
    r = r_of(z)
    carbon = 1 - deficit * np.exp(-z / w)
    comp = r if vary_path else np.full(points, r_ref)
    inv_F, inv_C = 1 / mean_free_path(E_F, comp), 1 / mean_free_path(E_C, comp)
    att_F = np.exp(-h * (np.cumsum(inv_F) - 0.5 * inv_F))
    att_C = np.exp(-h * (np.cumsum(inv_C) - 0.5 * inv_C))
    total = np.sum(carbon * att_C)
    return (np.sum(carbon * r * att_F) / LF / (total / LC),
            np.sum(carbon * r * att_C) / total)


assert np.allclose(grid_ratios(4000, d), R_thin, atol=1e-5)
R_path = grid_ratios(4000, d, vary_path=True)
shift = max(abs(np.array(R_path) - grid_ratios(2000, d, vary_path=True)))
assert shift < 1e-5
R_def = grid_ratios(4000, d, deficit=0.2)
R_def_thick = grid_ratios(40000, THICK, deficit=0.2)

# each C 1s component with the mean free path of its own energy
paths = mean_free_path(photon - bind_lines, r_ref)
own = integrate(lambda z: film(z) * np.exp(-z / paths[:, None]), 0.0, d)
fluor_int = integrate(lambda z: r_of(z) * np.exp(-z / LF), 0.0, d)
R_own = (fluor_int / LF / (own.sum() / LC), K @ own / own.sum())

# one fluorine per surface silicon atom of Si(100), under the film
cell = sc.physical_constants["lattice parameter of silicon"][0] * 1e9
areal = 2 / cell**2
add_F = areal * np.exp(-d / LF) / (n_C * LF) / (1 - np.exp(-d / LC))
R_short = ratios(0.8 * LF, 0.8 * LC, d, film)
R_long = ratios(1.2 * LF, 1.2 * LC, d, film)


def show(label, pair):
    print(f"{label}: R_FC {pair[0]:.3f}, R_C {pair[1]:.3f}, "
          f"quotient {pair[0] / pair[1]:.3f}")


print(f"photon energy {photon:.0f} eV; binding F 1s {bind_F:.0f}, C 1s {bind_C:.0f} eV")
print(f"kinetic energy F 1s {E_F:.0f} eV, C 1s {E_C:.0f} eV")
print(f"carbon density {carbon_mol:.3f} mol/cm3 = {n_C:.2f} atoms/nm3")
print(f"band gap {gap:.1f} eV; reference F/C for mean free paths {r_ref:.2f}")
print(f"mass density at reference F/C {carbon_mol*(12.011+18.998*r_ref):.2f} g/cm3")
print(f"TPP-2M lengths: L_F {LF:.3f} nm, L_C {LC:.3f} nm, L_F/L_C {q:.4f}")
print(f"film thickness d {d:.1f} nm, profile width w {w:.1f} nm")
print("surface fractions of CF_k, k=0..3:", surf)
print("deep fractions of CF_k, k=0..3:", bulk)
print(f"true F/C: surface {r_surf:.3f}, deep {r_bulk:.3f}, step {step:.3f}")
print(f"true mean F/C over the 5 nm film {average(r_of, 0.0):.3f}")
print(f"A(L_F) {mean_closed(LF, d):.4f}, A(L_C) {mean_closed(LC, d):.4f} (5 nm film)")
print(f"gradient factor A(L_F)/A(L_C) {mean_closed(LF, d)/mean_closed(LC, d):.4f}")
print(f"filled fractions 1-exp(-d/L): F {1-np.exp(-d/LF):.4f}, C {1-np.exp(-d/LC):.4f}")
print(f"thickness factor G {fill(LF, LC, d):.4f}")
show("5 nm film", R_thin)
show("thick film", R_thick)
show("5 nm film, uniform deep composition", flat_thin)
show("5 nm film, reversed gradient", rise_thin)
show("thick film, reversed gradient", rise_thick)
show("5 nm film at 60 degrees", R_tilt)
print(f"at 60 degrees: gradient factor {grad_tilt:.4f}, G {fill_tilt:.4f}")
print(f"slope dA/d(1/L) at L_C {slope:.5f} nm, -Cov(r,z) {-cov:.5f} nm")
print(f"thick-film bound on R_FC-R_C for falling r(z) {step*bound:.4f}, step depth {t_best:.3f} nm")
print(f"largest random-profile difference / bound {largest:.4f}")
print(f"best exponential width {w_best:.3f} nm, difference {gap_best:.4f}")
print(f"cancelling overlayer: 5 nm film {cancel(R_thin):.3f} nm, "
      f"thick film {cancel(R_thick):.3f} nm")
show("5 nm film under 0.3 nm hydrocarbon", R_cap)
print(f"transport lengths: F 1s {tr_F:.1f} nm, C 1s {tr_C:.1f} nm")
print(f"lengths with elastic loss: F {LF_el:.3f} nm, C {LC_el:.3f} nm")
show("5 nm film, elastic estimate", R_el)
show("5 nm film, composition-dependent paths", R_path)
print(f"largest shift from 2000 to 4000 depth points {shift:.1e}")
show("5 nm film, C 1s lines with own paths", R_own)
show("5 nm film, 20% less carbon at surface, paths held fixed", R_def)
show("thick film, 20% less carbon at surface, paths held fixed", R_def_thick)
print(f"Si(100) surface density {areal:.2f} atoms/nm2")
print(f"rise of R_FC from one F per interface Si atom {add_F:.4f}")
show("5 nm film, both lengths 20% shorter", R_short)
show("5 nm film, both lengths 20% longer", R_long)
print("no test failed")
```

Output:

```
photon energy 1487 eV; binding F 1s 688, C 1s 290 eV
kinetic energy F 1s 799 eV, C 1s 1197 eV
carbon density 0.050 mol/cm3 = 30.11 atoms/nm3
band gap 5.0 eV; reference F/C for mean free paths 1.20
mass density at reference F/C 1.74 g/cm3
TPP-2M lengths: L_F 2.474 nm, L_C 3.381 nm, L_F/L_C 0.7317
film thickness d 5.0 nm, profile width w 1.5 nm
surface fractions of CF_k, k=0..3: [0.1  0.2  0.45 0.25]
deep fractions of CF_k, k=0..3: [0.45 0.3  0.2  0.05]
true F/C: surface 1.850, deep 0.850, step 1.000
true mean F/C over the 5 nm film 1.139
A(L_F) 1.2831, A(L_C) 1.2448 (5 nm film)
gradient factor A(L_F)/A(L_C) 1.0308
filled fractions 1-exp(-d/L): F 0.8675, C 0.7721
thickness factor G 1.1236
5 nm film: R_FC 1.442, R_C 1.245, quotient 1.158
thick film: R_FC 1.227, R_C 1.157, quotient 1.061
5 nm film, uniform deep composition: R_FC 0.955, R_C 0.850, quotient 1.124
5 nm film, reversed gradient: R_FC 1.592, R_C 1.455, quotient 1.094
thick film, reversed gradient: R_FC 1.473, R_C 1.543, quotient 0.955
5 nm film at 60 degrees: R_FC 1.459, R_C 1.345, quotient 1.084
at 60 degrees: gradient factor 1.0465, G 1.0363
slope dA/d(1/L) at L_C 0.35812 nm, -Cov(r,z) 0.35812 nm
thick-film bound on R_FC-R_C for falling r(z) 0.1145, step depth 2.881 nm
largest random-profile difference / bound 0.9996
best exponential width 2.892 nm, difference 0.0779
cancelling overlayer: 5 nm film 1.354 nm, thick film 0.543 nm
5 nm film under 0.3 nm hydrocarbon: R_FC 1.246, R_C 1.111, quotient 1.121
transport lengths: F 1s 17.0 nm, C 1s 33.7 nm
lengths with elastic loss: F 2.161 nm, C 3.073 nm
5 nm film, elastic estimate: R_FC 1.461, R_C 1.255, quotient 1.164
5 nm film, composition-dependent paths: R_FC 1.443, R_C 1.245, quotient 1.159
largest shift from 2000 to 4000 depth points 1.2e-07
5 nm film, C 1s lines with own paths: R_FC 1.441, R_C 1.244, quotient 1.159
5 nm film, 20% less carbon at surface, paths held fixed: R_FC 1.410, R_C 1.228, quotient 1.149
thick film, 20% less carbon at surface, paths held fixed: R_FC 1.190, R_C 1.139, quotient 1.045
Si(100) surface density 6.78 atoms/nm2
rise of R_FC from one F per interface Si atom 0.0156
5 nm film, both lengths 20% shorter: R_FC 1.438, R_C 1.271, quotient 1.132
5 nm film, both lengths 20% longer: R_FC 1.448, R_C 1.227, quotient 1.180
no test failed
```
